**Madelung energy of beta(2x4) and beta2(2x4) on GaAs(001)**

The program builds both surfaces from the zinc-blende lattice, counts their bonds and assigns the electron-counting charges: −1/2 per dimer As and +3/4 per threefold Ga, in units of e. Lengths are scaled by d = a/√2, where a is the cubic lattice constant, and differences are E(beta2) − E(beta) per (2x4) cell. It asserts that both cells are neutral with equal bond census, and that an explicit Coulomb sum over neutral cells agrees with the row formula. It also asserts that the image energy agrees with a reciprocal-space sum, and that the Keating model reproduces two elastic constants and a finite-difference gradient. The output gives an unscreened difference of −7.36 eV, which becomes −1.05 eV with the factor 2/(ε+1) at relative permittivity ε = 13. The Ga-Ga, dimer-dimer and Ga-dimer parts all favour beta2. The Keating elastic difference is +0.04 eV, against beta2 but much smaller than the screened gain. Rehybridization and first-principles total energies are not computed.

## Verification by program

```python
"""Result under test: on GaAs(001) the beta2(2x4) and beta(2x4) surfaces have the
same bond census and both obey electron counting, but the Madelung energy of the
transferred charges (-1/2 per dimer As, +3/4 per threefold Ga) is lower for beta2.
Symbols: a cubic lattice constant, d = a/sqrt(2) surface lattice constant (the unit
of length inside the program), x along the dimer bond (period 2 d), y across the
dimer rows (period 4 d), z upward, eps relative permittivity of the crystal.
Differences are always E(beta2) - E(beta), per (2x4) cell.
Inside the program Coulomb energies are in units of e^2/(4 pi eps0 d)."""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import k0

# ---- inputs: rough typical values for GaAs ----
A_NM, DIMER_NM = 0.565, 0.25
EPS_STATIC, EPS_ELECTRONIC = 13.0, 11.0
ALPHA, BETA = 41.0, 9.0            # Keating constants, N/m
TEMPERATURE = 800.0                # K
LOBE_NM, GA_DROP_NM = 0.05, 0.03   # trial displacements of charge

D_NM = A_NM / np.sqrt(2)
D_M = D_NM * 1e-9
COULOMB = const.e / (4 * np.pi * const.epsilon_0 * D_M)   # eV
LX, LY = 2.0, 4.0
STEP = np.sqrt(2) / 4              # layer spacing a/4 in units of d
BOND = np.sqrt(3 / 8)              # bulk bond length in units of d
DIMER = DIMER_NM / D_NM


def find_bonds(pos, cell):
    """All nearest-neighbour bonds (i, j, lattice shift of j)."""
    found = []
    for n in itertools.product((-1, 0, 1), repeat=3):
        shift = np.array(n) * cell
        dist = np.linalg.norm(pos[None] + shift - pos[:, None], axis=2)
        for i, j in np.argwhere(abs(dist - BOND) < 1e-6):
            if i < j:
                found.append((i, j, shift))
    return found


def build(layers, no_as=(), no_ga=(), cell_z=100.0):
    """Zinc-blende slab with given top As rows and second-layer Ga rows removed."""
    pos, layer = [], []
    for l in range(layers):
        for i in range(2):
            for j in range(4):
                x = i + 0.5 * (l % 4 in (2, 3))
                y = j + 0.5 * (l % 4 in (1, 2))
                if (l == 0 and y in no_as) or (l == 1 and y in no_ga):
                    continue
                pos.append((x, y, -STEP * l))
                layer.append(l)
    pos, layer = np.array(pos), np.array(layer)
    cell = np.array([LX, LY, cell_z])
    bonds = find_bonds(pos, cell)
    coord = np.zeros(len(pos), int)
    for i, j, _ in bonds:
        coord[i] += 1
        coord[j] += 1
    return dict(pos=pos, layer=layer, bonds=bonds, coord=coord, no_as=no_as,
                r0=[BOND] * len(bonds), layers=layers)


def reconstruct(s):
    """Form dimers from twofold As atoms and assign electron-counting charges."""
    exposed = [i for i in range(len(s["pos"]))
               if s["layer"][i] < s["layers"] - 1 and s["coord"][i] < 4]
    charge, rows, dimers = {}, {}, 0
    for i in exposed:
        n = s["coord"][i]
        if s["layer"][i] % 2 == 0:
            assert n == 2
            charge[i] = 5 - n * 5 / 4 - 1 - 2     # half a dimer bond, one lone pair
        else:
            assert n == 3
            charge[i] = 3 - n * 3 / 4             # empty dangling bond
        rows.setdefault((s["layer"][i], s["pos"][i, 1]), []).append(i)
    for (l, _), members in rows.items():
        assert len(members) == 2
        if l % 2 == 0:
            i, j = sorted(members, key=lambda m: s["pos"][m, 0])
            centre = (s["pos"][i, 0] + s["pos"][j, 0]) / 2
            s["pos"][i, 0], s["pos"][j, 0] = centre - DIMER / 2, centre + DIMER / 2
            s["bonds"].append((i, j, np.zeros(3)))
            s["r0"].append(DIMER)
            dimers += 1
    s["idx"] = np.array(exposed)
    s["q"] = np.array([charge[i] for i in exposed])
    s["row"] = [(s["layer"][i], s["pos"][i, 1]) for i in exposed]
    s["dimers"] = dimers
    s["threefold_ga"] = int(sum(s["layer"][i] % 2 == 1 for i in exposed))
    return s


def make_pair(layers):
    return (reconstruct(build(layers, no_as=(3.0,))),
            reconstruct(build(layers, no_as=(2.0, 3.0), no_ga=(2.5,))))


def direct_energy(q, pos):
    """Coulomb energy per cell from explicit sums over neutral cells, with a smooth
    cutoff radius that is extrapolated to infinity."""
    radii = np.array([24.0, 32.0, 40.0, 56.0, 72.0])
    rmax = 5.5 * radii[-1]
    nx, ny = int(rmax / LX), int(rmax / LY)
    gx, gy = np.meshgrid(LX * np.arange(-nx, nx + 1), LY * np.arange(-ny, ny + 1))
    gx, gy = gx.ravel(), gy.ravel()
    r2 = gx**2 + gy**2
    keep = (r2 < rmax**2) & (r2 > 0)
    gx, gy, r2 = gx[keep], gy[keep], r2[keep]
    between = np.zeros(len(gx))
    home = 0.0
    for i in range(len(q)):
        for j in range(len(q)):
            dx, dy, dz = pos[i] - pos[j]
            between += q[i] * q[j] / np.sqrt((dx + gx)**2 + (dy + gy)**2 + dz**2)
            if i < j:
                home += q[i] * q[j] / np.sqrt(dx**2 + dy**2 + dz**2)
    sums = [home + 0.5 * np.sum(between * np.exp(-r2 / rc**2)) for rc in radii]
    powers = np.vander(radii[0] / radii, len(radii), increasing=True)
    return np.linalg.solve(powers, sums)[0]


def log_part(dy, dz):
    return -np.log(2 * np.cosh(2 * np.pi * dz / LY)
                   - 2 * np.cos(2 * np.pi * dy / LY)) / LX


ORDER = np.arange(1, 41)[:, None]
IMAGES = np.arange(-4, 5)[None, :]


def pair_energy(dx, dy, dz):
    """Unit charge with a periodic lattice of unit charges, up to a constant."""
    rho = np.sqrt((dy + LY * IMAGES)**2 + dz**2)
    bessel = k0(2 * np.pi * ORDER * rho / LX) * np.cos(2 * np.pi * ORDER * dx / LX)
    return log_part(dy, dz) + 4 * bessel.sum() / LX


def inter_row(q, pos, row):
    return sum(q[i] * q[j] * pair_energy(*(pos[i] - pos[j]))
               for i in range(len(q)) for j in range(i) if row[i] != row[j])


def row_classes(s, flat=False):
    """Logarithmic row-row energies sorted by the kinds of the two rows."""
    total = {}
    for q, r in zip(s["q"], s["row"]):
        total[r] = total.get(r, 0.0) + q
    out = {"Ga-Ga": 0.0, "dimer-dimer": 0.0, "Ga-dimer": 0.0}
    for r, t in itertools.combinations(total, 2):
        kinds = (r[0] % 2) + (t[0] % 2)
        name = ("dimer-dimer", "Ga-dimer", "Ga-Ga")[kinds]
        dz = 0.0 if flat else STEP * (r[0] - t[0])
        out[name] += total[r] * total[t] * log_part(r[1] - t[1], dz)
    return out, total


def image_energy(q, pos, eps, height):
    """Energy with the polarization charge of the surface, self-images included."""
    k = (eps - 1) / (eps + 1)
    depth = height - pos[:, 2]
    return 0.5 * k / eps * sum(
        q[i] * q[j] * pair_energy(pos[i, 0] - pos[j, 0], pos[i, 1] - pos[j, 1],
                                  depth[i] + depth[j])
        for i in range(len(q)) for j in range(len(q)))


def image_energy_fourier(q, pos, eps, height):
    """Same energy from plane waves and the solved boundary conditions."""
    # unknowns: reflected and transmitted amplitudes for a unit incoming wave
    reflected, _ = np.linalg.solve([[1.0, -1.0], [eps, 1.0]], [-1.0, eps])
    depth = height - pos[:, 2]
    energy = 0.0
    for m in range(-30, 31):
        for n in range(-60, 61):
            if m == 0 and n == 0:
                continue
            gx, gy = 2 * np.pi * m / LX, 2 * np.pi * n / LY
            g = np.hypot(gx, gy)
            f = np.sum(q * np.exp(1j * (gx * pos[:, 0] + gy * pos[:, 1]) - g * depth))
            energy += np.pi / (LX * LY * g) * reflected * abs(f)**2 / eps
    return energy


class Keating:
    """Bond-stretching and bond-bending energy, in units of (N/m) d^2."""

    def __init__(self, s):
        self.i = np.array([b[0] for b in s["bonds"]])
        self.j = np.array([b[1] for b in s["bonds"]])
        self.shift = np.array([b[2] for b in s["bonds"]])
        self.r0 = np.array(s["r0"])
        at_atom = [[] for _ in s["pos"]]
        for b, (i, j) in enumerate(zip(self.i, self.j)):
            at_atom[i].append((b, 1.0))
            at_atom[j].append((b, -1.0))
        ang = [(b, c, sb * sc) for ends in at_atom
               for (b, sb), (c, sc) in itertools.combinations(ends, 2)]
        self.b = np.array([t[0] for t in ang])
        self.c = np.array([t[1] for t in ang])
        self.sign = np.array([t[2] for t in ang])

    def energy_gradient(self, pos, strain=np.ones(3)):
        v = (pos[self.j] + self.shift - pos[self.i]) * strain
        stretch = np.sum(v**2, axis=1) - self.r0**2
        kb = 3 * ALPHA / (8 * self.r0**2)
        rr = self.r0[self.b] * self.r0[self.c]
        bend = self.sign * np.sum(v[self.b] * v[self.c], axis=1) + rr / 3
        ka = 3 * BETA / (8 * rr)
        gv = (4 * kb * stretch)[:, None] * v
        factor = (2 * ka * bend * self.sign)[:, None]
        np.add.at(gv, self.b, factor * v[self.c])
        np.add.at(gv, self.c, factor * v[self.b])
        grad = np.zeros_like(pos)
        np.add.at(grad, self.j, gv)
        np.add.at(grad, self.i, -gv)
        return np.sum(kb * stretch**2) + np.sum(ka * bend**2), grad


def relax(s):
    model = Keating(s)
    free = s["layer"] < s["layers"] - 2

    def objective(u):
        p = s["pos"].copy()
        p[free] = u.reshape(-1, 3)
        e, g = model.energy_gradient(p)
        return e, g[free].ravel()

    res = minimize(objective, s["pos"][free].ravel(), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=5000, maxfun=8000, ftol=1e-14, gtol=1e-6))
    assert np.max(abs(res.jac)) < 1e-3
    p = s["pos"].copy()
    p[free] = res.x.reshape(-1, 3)
    return res.fun * D_M**2 / const.e, p


# ---- bond census and electron counting ----
beta, beta2 = make_pair(10)
for s in (beta, beta2):
    assert abs(s["q"].sum()) < 1e-12
assert beta["dimers"] == beta2["dimers"]
assert beta["threefold_ga"] == beta2["threefold_ga"]
count = [(int(np.sum(s["layer"] % 2 == 1)), int(np.sum(s["layer"] % 2 == 0)))
         for s in (beta, beta2)]
extra_ga, extra_as = count[0][0] - count[1][0], count[0][1] - count[1][1]
assert extra_ga == extra_as

# ---- Madelung energies: explicit sum against row formula ----
charged = [(s["q"], s["pos"][s["idx"]], s["row"]) for s in (beta, beta2)]
direct = [direct_energy(q, p) for q, p, _ in charged]
diff_direct = direct[1] - direct[0]
rows_energy = [inter_row(*c) for c in charged]
diff_rows = rows_energy[1] - rows_energy[0]
assert abs(diff_direct - diff_rows) < 1e-4, (diff_direct, diff_rows)
assert diff_direct < 0

classes = [row_classes(s) for s in (beta, beta2)]
class_diff = {k: classes[1][0][k] - classes[0][0][k] for k in classes[0][0]}
diff_log = sum(class_diff.values())
assert abs(diff_log / diff_direct - 1) < 0.03
assert all(v < 0 for v in class_diff.values())
flat = [sum(row_classes(s, flat=True)[0].values()) for s in (beta, beta2)]
diff_flat = flat[1] - flat[0]

# ---- screening ----
bare = diff_direct * COULOMB
screened = bare * 2 / (EPS_STATIC + 1)
screened_el = bare * 2 / (EPS_ELECTRONIC + 1)
image_results = []
for height in (STEP / 2, STEP):
    img = [image_energy(q, p, EPS_STATIC, height) for q, p, _ in charged]
    for (q, p, _), value in zip(charged, img):
        other = image_energy_fourier(q, p, EPS_STATIC, height)
        assert abs(value - other) < 1e-6, (value, other)
    image_results.append((height * D_NM, COULOMB * (diff_rows / EPS_STATIC
                          + img[1] - img[0]), COULOMB * (img[1] - img[0])))
assert all(r[1] < 0 for r in image_results)


# ---- where the charge sits ----
def lobe_charges(s, length):
    """Lone-pair and empty-orbital charge in lobes, dimer-bond charge at mid-bond."""
    q, pos, row = [], [], []
    for i, r in zip(s["idx"], s["row"]):
        p = s["pos"][i]
        if r[0] % 2 == 0:
            mates = [s["pos"][m] for m, t in zip(s["idx"], s["row"]) if t == r]
            q += [5 / 4 - 2, 5 / 4 - 1]
            pos += [p + [0, 0, length], np.mean(mates, axis=0)]
            row += [r, r]
        else:
            side = 1 if (r[1] + 0.5) % LY in s["no_as"] else -1
            q.append(3 / 4)
            pos.append(p + length * np.array([0, 0.5 * side, STEP]) / BOND)
            row.append(r)
    return np.array(q), np.array(pos), row


lobes = [lobe_charges(s, LOBE_NM / D_NM) for s in (beta, beta2)]
for q, _, _ in lobes:
    assert abs(q.sum()) < 1e-12
lobe_diff = COULOMB * (inter_row(*lobes[1]) - inter_row(*lobes[0]))
lowered = []
for q, p, r in charged:
    p = p.copy()
    p[q > 0, 2] -= GA_DROP_NM / D_NM
    lowered.append(inter_row(q, p, r))
drop_diff = COULOMB * (lowered[1] - lowered[0])
assert lobe_diff < 0 and drop_diff < 0

# ---- elastic model: tests on bulk constants and gradient ----
bulk = build(4, cell_z=4 * STEP)
assert np.all(bulk["coord"] == 4)
bulk_model = Keating(bulk)
volume, tiny = LX * LY * 4 * STEP, 1e-4


def curvature(direction):
    e = [bulk_model.energy_gradient(bulk["pos"], 1 + sgn * tiny * np.array(direction))[0]
         for sgn in (1, -1)]
    return np.mean(e) / (tiny**2 * volume * D_M)


bulk_modulus = curvature([1, 1, 1]) / 4.5
shear = curvature([1, 1, -2]) / 3
a_m = A_NM * 1e-9
assert abs(bulk_modulus / ((3 * ALPHA + BETA) / (3 * a_m)) - 1) < 1e-4
assert abs(shear / (4 * BETA / a_m) - 1) < 1e-4
rng = np.random.default_rng(1)
trial = beta2["pos"] + 0.02 * rng.normal(size=beta2["pos"].shape)
move = rng.normal(size=trial.shape)
test_model = Keating(beta2)
slope = (test_model.energy_gradient(trial + 1e-5 * move)[0]
         - test_model.energy_gradient(trial - 1e-5 * move)[0]) / 2e-5
exact_slope = np.sum(test_model.energy_gradient(trial)[1] * move)
assert abs(slope - exact_slope) < 1e-5 * max(1.0, abs(exact_slope))

# ---- elastic difference and Madelung energy at relaxed positions ----
relaxed = [relax(s) for s in (beta, beta2)]
elastic = relaxed[1][0] - relaxed[0][0]
thick = [relax(s)[0] for s in make_pair(14)]
assert abs((thick[1] - thick[0]) - elastic) < 0.02
relaxed_madelung = [direct_energy(s["q"], p[s["idx"]])
                    for s, (_, p) in zip((beta, beta2), relaxed)]
relaxed_diff = COULOMB * (relaxed_madelung[1] - relaxed_madelung[0])
assert relaxed_diff < 0
thermal = const.k * TEMPERATURE / const.e

# ---- output ----
print(f"lattice constant a = {A_NM:.3f} nm, d = {D_NM:.4f} nm, dimer {DIMER_NM:.2f} nm")
print(f"layer spacing a/4 = {STEP * D_NM:.4f} nm")
print(f"Coulomb unit e^2/(4 pi eps0 d) = {COULOMB:.4f} eV")
print(f"eps static = {EPS_STATIC:.0f}, electronic = {EPS_ELECTRONIC:.0f}")
for name, s, c in (("beta", beta, classes[0]), ("beta2", beta2, classes[1])):
    print(f"{name}: As dimers {s['dimers']}, threefold Ga {s['threefold_ga']}, "
          f"net charge {s['q'].sum():.2f} e")
    for r, total in sorted(c[1].items(), key=lambda t: t[0][1]):
        print(f"  row y = {r[1]:.1f} d, layer {r[0] + 1}, charge {total:+.2f} e")
print(f"charge per dimer As {beta['q'].min():+.2f} e, threefold Ga {beta['q'].max():+.2f} e")
print(f"beta minus beta2: {extra_ga} Ga and {extra_as} As atoms")
print(f"bare Madelung energy beta  = {direct[0]:.5f} units = {direct[0]*COULOMB:.3f} eV/cell")
print(f"bare Madelung energy beta2 = {direct[1]:.5f} units = {direct[1]*COULOMB:.3f} eV/cell")
print(f"difference, explicit sum = {diff_direct:.5f} units = {bare:.3f} eV/cell")
print(f"difference, row formula  = {diff_rows:.5f} units")
print(f"difference, logarithm only = {diff_log:.5f} units = {diff_log*COULOMB:.3f} eV/cell")
for name, value in class_diff.items():
    print(f"  {name} part = {value:.5f} units = {value * COULOMB:.3f} eV/cell")
print(f"logarithm only, all heights equal = {diff_flat:.5f} units")
print(f"screened, 2/(eps+1), static eps = {screened:.3f} eV/cell = {screened/8:.4f} eV/(1x1)")
print(f"  per area = {screened / (8 * D_NM**2):.3f} eV/nm^2")
print(f"screened, electronic eps = {screened_el:.3f} eV/cell")
for height, total, part in image_results:
    print(f"image model, boundary {height:.3f} nm above top As: {total:.3f} eV/cell"
          f" (image part {part:.3f})")
print(f"bare, charge in lobes {LOBE_NM:.2f} nm out = {lobe_diff:.3f} eV/cell")
print(f"bare, threefold Ga lowered {GA_DROP_NM:.2f} nm = {drop_diff:.3f} eV/cell")
print(f"bare, Keating-relaxed positions = {relaxed_diff:.3f} eV/cell")
print(f"Keating constants {ALPHA:.0f} and {BETA:.0f} N/m, bulk modulus {bulk_modulus/1e9:.1f} GPa")
print(f"elastic energy beta {relaxed[0][0]:.3f}, beta2 {relaxed[1][0]:.3f} eV/cell")
print(f"elastic difference = {elastic:+.3f} eV/cell (14 layers {thick[1]-thick[0]:+.3f})")
print(f"screened Madelung plus elastic difference = {screened + elastic:+.3f} eV/cell")
print(f"kT at {TEMPERATURE:.0f} K = {thermal:.4f} eV")
print(f"charge scale at which gain equals kT = {np.sqrt(thermal / abs(screened)):.3f}")
print(f"charge scale at which gain equals elastic cost (0 if no cost) = "
      f"{np.sqrt(max(elastic, 0.0) / abs(screened)):.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
lattice constant a = 0.565 nm, d = 0.3995 nm, dimer 0.25 nm
layer spacing a/4 = 0.1412 nm
Coulomb unit e^2/(4 pi eps0 d) = 3.6043 eV
eps static = 13, electronic = 11
beta: As dimers 3, threefold Ga 4, net charge 0.00 e
  row y = 0.0 d, layer 1, charge -1.00 e
  row y = 1.0 d, layer 1, charge -1.00 e
  row y = 2.0 d, layer 1, charge -1.00 e
  row y = 2.5 d, layer 2, charge +1.50 e
  row y = 3.5 d, layer 2, charge +1.50 e
beta2: As dimers 3, threefold Ga 4, net charge 0.00 e
  row y = 0.0 d, layer 1, charge -1.00 e
  row y = 1.0 d, layer 1, charge -1.00 e
  row y = 1.5 d, layer 2, charge +1.50 e
  row y = 2.5 d, layer 3, charge -1.00 e
  row y = 3.5 d, layer 2, charge +1.50 e
charge per dimer As -0.50 e, threefold Ga +0.75 e
beta minus beta2: 2 Ga and 2 As atoms
bare Madelung energy beta  = -0.23108 units = -0.833 eV/cell
bare Madelung energy beta2 = -2.27273 units = -8.192 eV/cell
difference, explicit sum = -2.04165 units = -7.359 eV/cell
difference, row formula  = -2.04165 units
difference, logarithm only = -2.01936 units = -7.278 eV/cell
  Ga-Ga part = -0.77979 units = -2.811 eV/cell
  dimer-dimer part = -0.52474 units = -1.891 eV/cell
  Ga-dimer part = -0.71483 units = -2.576 eV/cell
logarithm only, all heights equal = -1.77022 units
screened, 2/(eps+1), static eps = -1.051 eV/cell = -0.1314 eV/(1x1)
  per area = -0.823 eV/nm^2
screened, electronic eps = -1.226 eV/cell
image model, boundary 0.071 nm above top As: -0.861 eV/cell (image part -0.295)
image model, boundary 0.141 nm above top As: -0.719 eV/cell (image part -0.153)
bare, charge in lobes 0.05 nm out = -10.154 eV/cell
bare, threefold Ga lowered 0.03 nm = -7.870 eV/cell
bare, Keating-relaxed positions = -7.055 eV/cell
Keating constants 41 and 9 N/m, bulk modulus 77.9 GPa
elastic energy beta 1.405, beta2 1.443 eV/cell
elastic difference = +0.038 eV/cell (14 layers +0.038)
screened Madelung plus elastic difference = -1.013 eV/cell
kT at 800 K = 0.0689 eV
charge scale at which gain equals kT = 0.256
charge scale at which gain equals elastic cost (0 if no cost) = 0.191
ALL CHECKS PASSED
```
